# Pearlite start on air cooling: solution key

## Question

A model rail steel of eutectoid composition, fully austenitic at the eutectoid temperature $T_e$, cools in air from $T_e$ at the constant rate $q$ = 1 K/s. The undercooling is $u=T_e-T$, and $X$ is the transformed fraction. Pearlite start means $X$ = 0.01. For all undercoolings used below, the isothermal start time is assumed to be
$$\tau_X(u)=\tau_r\,(u_r/u)^m ,$$
with assumed values $\tau_r$ = 10 s, $u_r$ = 100 K and $m$ = 3. Isothermal kinetics follow $X=1-\exp[-(kt)^n]$, with an assumed $n$ = 4 at every temperature. The rate $dX/dt$ depends on $X$ and $T$ alone.

How does the start shift when one item is changed? Reason first, then calculate.

## The rule and its condition

Let $dX/dt=f(X,T)$, with finite isothermal times $\tau_X(T)=\int_0^X dX'/f(X',T)$.

**Sufficient.** If $f=g(X)h(T)$, put $G(X)=\int_0^X dX'/g(X')$. Then $\tau_X=G(X)/h(T)$. On any path $\int h\,dt=G(X)$, and division by $G(X)$ gives
$$\int_0^{t_X}\frac{dt}{\tau_X(T(t))}=1 .$$

**Necessary.** Hold at $T_1$ until $X_1$, then at $T_2$ until $X$. The sum is
$$\frac{\tau_{X_1}(T_1)}{\tau_X(T_1)}+1-\frac{\tau_{X_1}(T_2)}{\tau_X(T_2)} .$$
It equals 1 for all choices only if $\tau_{X_1}/\tau_X$ is independent of temperature. Then $\tau_X(T)$ is a product of a function of $X$ and a function of $T$, and so is $f=1/(\partial\tau_X/\partial X)$.

For the kinetics above,
$$\frac{dX}{dt}=n\,k(T)\,(1-X)\,[-\ln(1-X)]^{(n-1)/n}.$$
With constant $n$ this is separable, $G=[-\ln(1-X)]^{1/n}$, and $X=1-\exp[-(\int k\,dt)^n]$.

## Reference case

With $u=qt$ the rule becomes
$$\int_0^{u_X}\frac{du}{\tau_X(u)}=q,\qquad\text{so}\qquad \tau_X(u_X)=\frac{du_X}{dq}=\left|\frac{dT_X}{dq}\right| .$$
The first relation gives the cooling start from the isothermal curve; the second inverts it. For the assumed curve,
$$u_X=u_r\left[\frac{(m+1)\,q\,\tau_r}{u_r}\right]^{1/(m+1)},\qquad t_X=\frac{u_X}{q}=(m+1)\,\tau_X(u_X).$$
Hence $u_X$ = 79.5 K and $t_X$ = 79.5 s, while $\tau_X(u_X)$ = 19.9 s.

## Changes 1 to 4

**1. Cooling rate doubled.**
*Reasoning:* The integral must reach a larger $q$, so the start temperature falls. The slope $du_X/dq=\tau_X$ decreases as $u_X$ grows, so the shift is less than $q\,\tau_X(u_X)$ = 19.9 K. At each instant the steel is more undercooled than before, so the start comes earlier.
*Calculation:* $u_X$ grows by the factor $2^{1/(m+1)}$, a shift of 15.0 K.

**2. All isothermal start times doubled.**
*Reasoning:* $u_X$ depends on the product $q\tau_r$, so the temperature shift equals that of change 1. The start now comes later, but the time does not double, because $\tau_X$ falls throughout the cooling.
*Calculation:* $t_X$ grows by the factor $2^{1/(m+1)}$ = 1.19.

**3. Start defined by $X$ = 0.05.**
*Reasoning:* More must transform, so every $\tau_X$ grows by one common factor $r$. The start is later and at lower temperature.
*Calculation:*
$$r=\left[\frac{\ln(1-X_{\rm new})}{\ln(1-X_{\rm old})}\right]^{1/n}$$
is 1.50, and $u_X$ and $t_X$ grow by $r^{1/(m+1)}$ = 1.11.

**4. Cooling interrupted for $t_h$ = 15 s at $u_h$ = 60 K.**
*Reasoning:* The hold uses up part of the sum, so less cooling is needed and the start temperature rises. From the hold onwards the steel is warmer at each instant than without it, so the start is later.
*Calculation:* The hold contributes $\phi=t_h/\tau_X(u_h)$ = 0.324. Cooling must supply $1-\phi$, so $u_X$ is multiplied by $(1-\phi)^{1/(m+1)}$, and $t_X=u_X/q+t_h$.

| Case | $u_X$ (K) | $t_X$ (s) |
|---|---:|---:|
| Reference | 79.5 | 79.5 |
| 1. Rate doubled | 94.6 | 47.3 |
| 2. Start times doubled | 94.6 | 94.6 |
| 3. Higher threshold | 88.1 | 88.1 |
| 4. Hold | 72.1 | 87.1 |

## Change 5: the exponent varies with temperature

Replace the cooling by two holds: half of $\tau_X(T_1)$ at $T_1$, then $T_2$ until the start. The exponent is $n_1$ = 4 at $T_1$ but an assumed $n_2$ = 3 at $T_2$.

*Reasoning:* Separability is lost. The larger exponent makes the first half of the isothermal time less productive, so the second hold must exceed the $\tau_X(T_2)/2$ given by the rule.

*Calculation:* After the first hold, $-\ln(1-X)$ has reached the share $2^{-n_1}$ of its start value. At $T_2$ this state corresponds to the time share $2^{-n_1/n_2}$. The sum at the true start is therefore
$$S=\tfrac12+1-2^{-n_1/n_2},$$
which is 1.10. The second hold is 20.6 % longer than the rule predicts.